# Cubic Threshold Law for Internal Photoemission from a Semiconductor Valence Band: a numerical check

```python
"""Cubic internal-photoemission yield from a semiconductor valence band.

Result under test, near threshold:
    Y = a * gamma * x**3 / (24 * B),   x = photon energy - Phi
Phi   : valence-band top to top of the oxide barrier (eV)
a     : slope of the excited-electron distribution N(E) = a*(hv - E) (1/eV^2)
B     : kinetic energy in the emitter at threshold (eV)
gamma : oxide electron mass / emitter electron mass
Escape is limited by parallel-momentum conservation for isotropic directions.
Energies are in eV from the valence-band top, lengths in nm, fields in V/nm
(1 MV/cm = 0.1 V/nm).  Material parameters are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import airy

HBAR2_OVER_M = const.hbar**2 / (const.m_e * const.e) * 1e18      # eV nm^2
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9          # eV nm

phi_zero_field = 3.1
gap_si, gap_oxide = 1.12, 5.6
band_bottom = gap_si
mass_si, mass_ox = 1.0, 0.2
gamma = mass_ox / mass_si
slope = 0.1
eps_si, eps_ox_optical, eps_ox_static = 11.7, 4.0, 20.0
thickness = 10.0
field = 0.05
escape_depth = 1.0
temperature = 300.0
fermi_above_valence = 0.2

gauss_x, gauss_w = np.polynomial.legendre.leggauss(80)
gauss_x, gauss_w = 0.5 * (gauss_x + 1), 0.5 * gauss_w

# ---- image energy and field-lowered barrier ----
kappa = COULOMB * (eps_si - eps_ox_optical) / (
    4 * eps_ox_optical * (eps_si + eps_ox_optical))              # eV nm

# Independent image energy: interface charge from the field boundary conditions.
# Unknowns: field on oxide side, field on silicon side, sheet charge,
# all per unit incident normal field (Gaussian units).
sheet = np.linalg.solve(
    np.array([[-1.0, 1.0, -4 * np.pi],
              [1.0, 1.0, 0.0],
              [eps_ox_optical, -eps_si, 0.0]]),
    np.array([0.0, 2.0, 0.0]))[2]
distance = 0.7


def induced_potential(rho):
    r = np.hypot(rho, distance)
    incident = distance / (eps_ox_optical * r**3)
    return sheet * incident * 2 * np.pi * rho / r


image_energy = 0.5 * COULOMB * quad(induced_potential, 0, np.inf)[0]
assert abs(image_energy / (-kappa / distance) - 1) < 1e-6


def barrier_top(f):
    found = minimize_scalar(
        lambda z: -(phi_zero_field - f * z - kappa / z),
        bounds=(0.05, thickness), method="bounded", options={"xatol": 1e-8})
    return -found.fun, found.x


phi, z_top = barrier_top(field)
assert abs(phi - (phi_zero_field - 2 * np.sqrt(kappa * field))) < 1e-8
assert abs(z_top - np.sqrt(kappa / field)) < 1e-3
B = phi - band_bottom


# ---- escape probability and yield ----
def escape_cone(u, b):
    z = gamma * u / (b + u)
    return 0.5 * z / (1 + np.sqrt(1 - z))


def escape_abrupt(u, b):
    """Angular average with quantum reflection at an abrupt step."""
    u = np.asarray(u)[:, None]
    k = b + u
    t_max = 2 * escape_cone(u, b)
    t = t_max * (1 - gauss_x**2)                  # t = 1 - cos(theta)
    excess = np.maximum(u - k * t * (2 - t) / gamma, 0)
    v_in = np.sqrt(2 * k / mass_si) * (1 - t)
    v_out = np.sqrt(2 * excess / mass_ox)
    trans = 4 * v_in * v_out / (v_in + v_out)**2
    return 0.5 * np.sum(trans * 2 * t_max * gauss_x * gauss_w, axis=1)


def photo_yield(x, b, escape=escape_cone, edge_power=1.0):
    angle = 0.5 * np.pi * gauss_x
    u = x * np.sin(angle)**2
    source = slope * (x * np.cos(angle)**2)**edge_power
    jac = np.pi * x * np.sin(angle) * np.cos(angle)
    return np.sum(source * escape(u, b) * jac * gauss_w)


def cubic_yield(x, b):
    return slope * gamma * x**3 / (24 * b)


def counted_yield(x, n=1500):
    """Count escaping electrons on an energy-angle grid from raw kinematics."""
    mid = (np.arange(n) + 0.5) / n
    energy = phi + x * mid[:, None]
    t_range = 0.1 * x
    cosine = 1 - t_range * mid[None, :]
    kinetic = energy - band_bottom
    parallel_in_oxide = kinetic * (1 - cosine**2) * mass_si / mass_ox
    escapes = energy - parallel_in_oxide >= phi
    assert not escapes[:, -1].any()               # grid covers the whole cone
    weight = slope * (phi + x - energy)
    return np.sum(weight * escapes) * 0.5 * (x / n) * (t_range / n)


count_a, count_b = counted_yield(0.02), counted_yield(0.04)
count_ratio = count_a / cubic_yield(0.02, B)
count_exponent = np.log2(count_b / count_a)
assert abs(count_ratio - 1) < 0.01                # next order is about x/(2B)
assert abs(count_exponent - 3) < 0.02
assert abs(counted_yield(0.8) / photo_yield(0.8, B) - 1) < 0.005


def local_exponent(x, escape, power):
    return np.log2(photo_yield(2 * x, B, escape, power)
                   / photo_yield(x, B, escape, power))


exp_step = local_exponent(1e-4, escape_cone, 0.0)
exp_root = local_exponent(1e-4, escape_cone, 0.5)
exp_linear = local_exponent(1e-4, escape_cone, 1.0)
exp_abrupt = local_exponent(1e-5, escape_abrupt, 1.0)
for measured, expected in ((exp_step, 2), (exp_root, 2.5),
                           (exp_linear, 3), (exp_abrupt, 3.5)):
    assert abs(measured - expected) < 0.02

small = 0.01
coef_measured = (1 - photo_yield(small, B) / cubic_yield(small, B)) / small
coef_formula = (1 - gamma / 4) / (2 * B)
assert abs(coef_measured / coef_formula - 1) < 0.02

# Yield as a sum over normal energy, against the angular average.
tiny = 1e-4
w = tiny * gauss_x**2
v1, v2 = np.sqrt(2 * (B + w) / mass_si), np.sqrt(2 * w / mass_ox)
layer = slope * gamma / (4 * B) * np.sum(
    4 * v1 * v2 / (v1 + v2)**2 * (tiny - w)**2 / 2
    * 2 * tiny * gauss_x * gauss_w)
assert abs(layer / photo_yield(tiny, B, escape_abrupt) - 1) < 0.005


# ---- wave transmission through the real barrier ----
def incident_transmission(psi, dpsi, k_right, energy):
    k_left = np.sqrt(2 * mass_si * (energy - band_bottom) / HBAR2_OVER_M)
    amp = 0.5 * (psi + dpsi * mass_si / (mass_ox * 1j * k_left))
    return k_right * mass_si / (k_left * mass_ox) / np.abs(amp)**2


def transmission(energy, f, image, n=4000):
    step = thickness / n
    z = (np.arange(n) + 0.5) * step
    pot = np.maximum(phi_zero_field - f * z - image / z, band_bottom)
    v_right = phi_zero_field - f * thickness - image / thickness
    k_right = np.sqrt(2 * mass_ox * (energy - v_right) / HBAR2_OVER_M)
    psi, dpsi = np.ones_like(energy) + 0j, 1j * k_right
    for v in pot[::-1]:
        k = np.sqrt(2 * mass_ox * (energy - v) / HBAR2_OVER_M + 1e-12j)
        c, s = np.cos(k * step), np.sin(k * step)
        psi, dpsi = psi * c - dpsi * s / k, dpsi * c + psi * k * s
    return incident_transmission(psi, dpsi, k_right, energy)


def airy_transmission(energy, f):
    scale = (2 * mass_ox / (HBAR2_OVER_M * f**2))**(1 / 3)
    v_right = phi_zero_field - f * thickness
    k_right = np.sqrt(2 * mass_ox * (energy - v_right) / HBAR2_OVER_M)
    ai, aip, bi, bip = airy(scale * (v_right - energy))
    dz = -f * scale
    c = np.linalg.solve(np.array([[ai, bi], [dz * aip, dz * bip]], complex),
                        np.array([1, 1j * k_right]))
    ai, aip, bi, bip = airy(scale * (phi_zero_field - energy))
    return incident_transmission(c[0] * ai + c[1] * bi,
                                 dz * (c[0] * aip + c[1] * bip),
                                 k_right, energy)


test_energy = phi_zero_field + np.array([-0.2, 0.013, 0.3, 0.8])
exact_t = np.array([airy_transmission(e, field) for e in test_energy])
assert np.allclose(transmission(test_energy, field, 0.0), exact_t, rtol=2e-3)

# ---- worked example and sizes of neglected effects ----
photons = np.linspace(3.5, 4.2, 8)


def fitted_threshold(values):
    gradient, offset = np.polyfit(photons, np.cbrt(values), 1)
    return -offset / gradient


cone_yields = np.array([photo_yield(h - phi, B) for h in photons])
root_yields = np.array([photo_yield(h - phi, B, lambda u, b: gamma*u/(4*b), 0.5)
                        for h in photons])
fit_cone, fit_root = fitted_threshold(cone_yields), fitted_threshold(root_yields)
assert fit_cone < phi and fit_root < phi

v_end = phi_zero_field - field * thickness - kappa / thickness
normal_energy = np.linspace(v_end + 0.01, photons[-1], 700)
trans_real = transmission(normal_energy, field, kappa)
assert np.all((trans_real >= 0) & (trans_real <= 1 + 1e-8))


def wave_yield(h):
    f = trans_real * np.maximum(h - normal_energy, 0)**2 / 2
    area = np.sum((f[1:] + f[:-1]) * np.diff(normal_energy)) / 2
    return slope * gamma / (4 * B) * area


wave_yields = np.array([wave_yield(h) for h in photons])
fit_wave = fitted_threshold(wave_yields)

fields = np.array([0.025, 0.05, 0.1])
tops = np.array([barrier_top(f)[0] for f in fields])
fits = np.array([fitted_threshold([photo_yield(h - p, p - band_bottom)
                                   for h in photons]) for p in tops])
phi_from_tops = np.polyfit(np.sqrt(fields), tops, 1)[1]
phi_from_fits = np.polyfit(np.sqrt(fields), fits, 1)[1]
assert abs(phi_from_tops - phi_zero_field) < 1e-6

bending = field * eps_ox_static / eps_si * escape_depth
kt = const.k * temperature / const.e
vacancy = 1 / (np.exp(fermi_above_valence / kt) + 1)

print(f"input zero-field barrier: {phi_zero_field:.2f} eV")
print(f"input gaps, Si and oxide: {gap_si:.2f}, {gap_oxide:.2f} eV")
print(f"input masses, Si and oxide: {mass_si:.1f}, {mass_ox:.1f} m_e")
print(f"input distribution slope a: {slope:.2f} 1/eV^2")
print(f"input permittivities Si, oxide optical, oxide static: "
      f"{eps_si:.1f}, {eps_ox_optical:.1f}, {eps_ox_static:.1f}")
print(f"input oxide thickness: {thickness:.1f} nm")
print(f"input oxide field: {field * 10:.2f} MV/cm")
print(f"input escape depth in Si: {escape_depth:.1f} nm")
print(f"input temperature: {temperature:.0f} K")
print(f"input Fermi level above valence top: {fermi_above_valence:.2f} eV")
print(f"image constant kappa: {kappa:.4f} eV nm")
print(f"barrier maximum position: {z_top:.3f} nm")
print(f"barrier lowering: {phi_zero_field - phi:.4f} eV")
print(f"threshold Phi at the field: {phi:.4f} eV")
print(f"threshold kinetic energy B: {B:.4f} eV")
print(f"cubic prefactor a*gamma/(24B): {cubic_yield(1, B):.4e} 1/eV^3")
print(f"counted/cubic yield at x = 0.02 eV: {count_ratio:.4f}")
print(f"exponent from counting, x = 0.02 to 0.04 eV: {count_exponent:.4f}")
print(f"exponent, step edge: {exp_step:.4f}")
print(f"exponent, square-root edge: {exp_root:.4f}")
print(f"exponent, linear edge: {exp_linear:.4f}")
print(f"exponent, linear edge and abrupt reflection: {exp_abrupt:.4f}")
print(f"first correction, measured and formula: "
      f"{coef_measured:.4f}, {coef_formula:.4f} 1/eV")
print("photon energy (eV) | yield per absorbed photon: cubic, full cone, wave")
for i in (0, 3, 5, 7):
    print(f"  {photons[i]:.2f} | {cubic_yield(photons[i] - phi, B):.3e}, "
          f"{cone_yields[i]:.3e}, {wave_yields[i]:.3e}")
print(f"fit window: {photons[0]:.2f} to {photons[-1]:.2f} eV")
print(f"fitted threshold, full cone: {fit_cone:.4f} eV")
print(f"  shift from escape curvature: {fit_cone - phi:+.4f} eV")
print(f"fitted threshold, square-root edge: {fit_root:.4f} eV")
print(f"  shift from edge shape: {fit_root - phi:+.4f} eV")
print(f"fitted threshold, wave transmission: {fit_wave:.4f} eV")
print(f"  shift from reflection and tunnelling: {fit_wave - phi:+.4f} eV")
print(f"transmission at Phi: {np.interp(phi, normal_energy, trans_real):.3f}")
print(f"transmission at Phi + 0.5 eV: "
      f"{np.interp(phi + 0.5, normal_energy, trans_real):.3f}")
for f, p, q in zip(fields, tops, fits):
    print(f"field {f * 10:.2f} MV/cm: barrier top {p:.4f} eV, fitted {q:.4f} eV")
print(f"zero-field barrier from true tops: {phi_from_tops:.4f} eV")
print(f"zero-field barrier from full-cone fits: {phi_from_fits:.4f} eV")
print(f"conduction-band offset: {phi_zero_field - gap_si:.2f} eV")
print(f"valence-band offset: {gap_oxide - phi_zero_field:.2f} eV")
print(f"Si band bending over escape depth (unscreened): {bending:.4f} eV")
print(f"thermal energy kT: {kt:.4f} eV")
print(f"empty fraction at valence top: {vacancy:.2e}")
print("done: every assertion held")
```

Printed output:

```
input zero-field barrier: 3.10 eV
input gaps, Si and oxide: 1.12, 5.60 eV
input masses, Si and oxide: 1.0, 0.2 m_e
input distribution slope a: 0.10 1/eV^2
input permittivities Si, oxide optical, oxide static: 11.7, 4.0, 20.0
input oxide thickness: 10.0 nm
input oxide field: 0.50 MV/cm
input escape depth in Si: 1.0 nm
input temperature: 300 K
input Fermi level above valence top: 0.20 eV
image constant kappa: 0.0441 eV nm
barrier maximum position: 0.940 nm
barrier lowering: 0.0940 eV
threshold Phi at the field: 3.0060 eV
threshold kinetic energy B: 1.8860 eV
cubic prefactor a*gamma/(24B): 4.4184e-04 1/eV^3
counted/cubic yield at x = 0.02 eV: 0.9950
exponent from counting, x = 0.02 to 0.04 eV: 2.9928
exponent, step edge: 2.0000
exponent, square-root edge: 2.5000
exponent, linear edge: 3.0000
exponent, linear edge and abrupt reflection: 3.4966
first correction, measured and formula: 0.2511, 0.2518 1/eV
photon energy (eV) | yield per absorbed photon: cubic, full cone, wave
  3.50 | 5.325e-05, 4.748e-05, 4.848e-05
  3.80 | 2.211e-04, 1.853e-04, 2.006e-04
  4.00 | 4.339e-04, 3.499e-04, 3.953e-04
  4.20 | 7.520e-04, 5.846e-04, 6.881e-04
fit window: 3.50 to 4.20 eV
fitted threshold, full cone: 2.9609 eV
  shift from escape curvature: -0.0452 eV
fitted threshold, square-root edge: 2.8470 eV
  shift from edge shape: -0.1590 eV
fitted threshold, wave transmission: 3.0089 eV
  shift from reflection and tunnelling: +0.0028 eV
transmission at Phi: 0.433
transmission at Phi + 0.5 eV: 0.954
field 0.25 MV/cm: barrier top 3.0336 eV, fitted 2.9918 eV
field 0.50 MV/cm: barrier top 3.0060 eV, fitted 2.9609 eV
field 1.00 MV/cm: barrier top 2.9671 eV, fitted 2.9169 eV
zero-field barrier from true tops: 3.1000 eV
zero-field barrier from full-cone fits: 3.0668 eV
conduction-band offset: 1.98 eV
valence-band offset: 2.50 eV
Si band bending over escape depth (unscreened): 0.0855 eV
thermal energy kT: 0.0259 eV
empty fraction at valence top: 4.36e-04
done: every assertion held
```
